# Stress above a periodic misfit-dislocation array: decay law and linear prefactor

Take edge dislocations spaced 10.66 nm apart in a medium with the averaged elastic constants of InP, and look at the stress parallel to the interface one spacing above them. Half the difference between its value directly over a dislocation and its value midway between two is $-15.8$ MPa. The first harmonic of this stress starts at the interface with amplitude 3.96 GPa. Multiplied by $e^{-2\pi}$, that would leave $+7.4$ MPa, which has the wrong sign and less than half the size. The exponential is right, but the factor in front of it depends on height. Two derivations below give that factor.

## The model

The dislocation lines run along $y$ at $x=np$, $z=0$, with $n$ any integer. The Burgers vector $b$ lies along $x$, in the interface, and $z$ points up into the film. The medium is at first infinite, linear and isotropic, with shear modulus $\mu$ and Poisson ratio $\nu$. Tension is positive.

The film has the larger natural lattice constant. Displacements are measured from the coherent state, in which film and substrate are in register. As the film relaxes, good register is recovered between neighbouring dislocations, with the film shifted by one more $b$ each time. The jump $[u_x]=u_x(0^+)-u_x(0^-)$ is thus a staircase:

$$\frac{d[u_x]}{dx}=b\sum_n\delta(x-np)=\frac bp\Big[1+2\sum_{m\ge1}\cos k_mx\Big],\qquad k_m=\frac{2\pi m}{p}.$$

The second form is the Fourier series of the comb, each of whose complex coefficients is $b/p$. The component $u_z$ and the tractions $\sigma_{zz}$, $\sigma_{xz}$ are continuous across $z=0$. Write $k=k_1$ and

$$S=\frac{\mu b}{(1-\nu)p}.$$

Nothing depends on $y$ and $\varepsilon_{yy}=0$, so $\sigma_{yy}=\nu(\sigma_{xx}+\sigma_{zz})$. Putting this into Hooke's law gives

$$\varepsilon_{xx}=\frac{(1-\nu)\sigma_{xx}-\nu\sigma_{zz}}{2\mu},\quad \varepsilon_{zz}=\frac{(1-\nu)\sigma_{zz}-\nu\sigma_{xx}}{2\mu},\quad \varepsilon_{xz}=\frac{\sigma_{xz}}{2\mu}.$$

Equilibrium is satisfied identically by an Airy function $\phi$ with

$$\sigma_{xx}=\phi_{zz},\qquad \sigma_{zz}=\phi_{xx},\qquad \sigma_{xz}=-\phi_{xz}.$$

The strains must come from a displacement, which requires $\partial_z^2\varepsilon_{xx}+\partial_x^2\varepsilon_{zz}=2\partial_x\partial_z\varepsilon_{xz}$. Inserting the stresses and multiplying by $2\mu$,

$$(1-\nu)(\phi_{zzzz}+\phi_{xxxx})-2\nu\phi_{xxzz}=-2\phi_{xxzz},$$

so $(1-\nu)\nabla^4\phi=0$, and $\phi$ is biharmonic away from the dislocations.

## First derivation: one harmonic at a time

For one harmonic, with $k$ standing for $k_m$, set $\phi=g(z)\cos kx$. Then

$$\Big(\frac{d^2}{dz^2}-k^2\Big)^2g=0 .$$

The roots $\pm k$ are both double. For $z>0$ the solution that dies away is

$$g=(A+Bz)e^{-kz}.$$

The term $Bz$ exists because the root is double, and this is the origin of the linear prefactor.

Symmetry fixes $A$. Given a solution $(u_x,u_z)$, form $\big(-u_x(x,-z),\,u_z(x,-z)\big)$. This is a mirror image with its overall sign reversed, so it also solves the equations, and it has the same jump. The decaying solution is unique, so the two coincide: $u_x$ is odd in $z$ and $u_z$ is even. Then $\varepsilon_{xx}$, $\varepsilon_{zz}$ and hence $\sigma_{zz}$ are odd. Being continuous as well, $\sigma_{zz}$ vanishes at $z=0$. Since $\sigma_{zz}=-k^2g\cos kx$, this gives $A=0$.

With $g=Bze^{-kz}$,

$$g'=B(1-kz)e^{-kz},\qquad g''=B(k^2z-2k)e^{-kz}.$$

At $z=0^+$ we have $\sigma_{zz}=0$ and $\sigma_{xx}=-2kB\cos kx$. Since $\varepsilon_{xx}$ is odd, its value there is half the jump $(2b/p)\cos kx$:

$$\frac{1-\nu}{2\mu}(-2kB)=\frac bp\quad\Rightarrow\quad B=-\frac{\mu b}{(1-\nu)pk}=-\frac Sk .$$

The stresses $g''\cos kx$, $-k^2g\cos kx$ and $kg'\sin kx$ become, for $z>0$,

$$\begin{aligned}\sigma_{xx}&=S(2-kz)e^{-kz}\cos kx,\\ \sigma_{zz}&=S\,kz\,e^{-kz}\cos kx,\\ \sigma_{xz}&=-S(1-kz)e^{-kz}\sin kx.\end{aligned}$$

The linear terms cancel in the sum of the first two, so $\sigma_{yy}=2\nu Se^{-kz}\cos kx$ is a pure exponential.

The uniform term $b/p$ of the jump is separate. In the infinite medium it is shared as strains $\pm b/2p$, which with $\sigma_{zz}=0$ give $\sigma_{xx}=\pm S$ at all heights. Only the laterally varying part of the stress decays.

## Second derivation: adding isolated dislocations

Start now from a single dislocation at the origin. With $r^2=x^2+z^2$, try

$$\phi=Dz\ln r .$$

Since $\ln r$ is harmonic for $r\neq0$, $\nabla^2\phi=2D\,\partial_z\ln r=2Dz/r^2$, which is again harmonic, so $\phi$ is biharmonic. Differentiating,

$$\sigma_{xx}=D\frac{z(3x^2+z^2)}{r^4},\qquad \sigma_{zz}=-D\frac{z(x^2-z^2)}{r^4}.$$

Both follow from one function, $L=z/(x^2+z^2)$. Its derivative is $\partial_zL=(x^2-z^2)/r^4$, so

$$\sigma_{xx}=D(2L+z\,\partial_zL),\qquad \sigma_{zz}=-Dz\,\partial_zL .$$

The Fourier transform of $L$ follows from the elementary integral

$$\int_{-\infty}^{\infty}e^{-|q|z}e^{iqx}\,dq=\frac{2z}{x^2+z^2}\quad\Rightarrow\quad \int_{-\infty}^{\infty}L\,e^{-iqx}\,dx=\pi e^{-|q|z}\qquad(z>0).$$

Under the transform, $z\,\partial_z$ multiplies $\pi e^{-|q|z}$ by $-|q|z$. Hence

$$\hat\sigma_{xx}(q)=\pi D(2-|q|z)e^{-|q|z},\qquad \hat\sigma_{zz}(q)=\pi D|q|z\,e^{-|q|z}.$$

As $z\to0^+$ these tend to $2\pi D$ and $0$, so $\sigma_{xx}\to2\pi D\,\delta(x)$ and $\sigma_{zz}\to0$. Because $\sigma_{xx}$ is odd in $z$, the jump of $\varepsilon_{xx}$ is $\frac{1-\nu}{2\mu}\,4\pi D\,\delta(x)$. It must equal $b\,\delta(x)$, so

$$D=\frac{\mu b}{2\pi(1-\nu)}=\frac{Sp}{2\pi}.$$

The shear $\sigma_{xz}=-Dx(x^2-z^2)/r^4$ is even in $z$ and therefore continuous, and $u_z$ is continuous by the same mirror symmetry as before.

Now add the array. The sum $\sum_n\sigma(x-np)$ has period $p$, and its Fourier coefficient is

$$\frac1p\int_0^p\sum_n\sigma(x-np)e^{-ik_mx}dx=\frac1p\int_{-\infty}^{\infty}\sigma(x)e^{-ik_mx}dx=\frac{\hat\sigma(k_m)}p .$$

The shifted intervals join into the whole line because $e^{-ik_mnp}=1$. The terms $\pm m$ combine into a cosine with coefficient $2\hat\sigma(k_m)/p$. Since $2\pi D/p=S$,

$$\sigma_{xx}=S\Big[1+\sum_{m\ge1}(2-k_mz)e^{-k_mz}\cos k_mx\Big],\qquad \sigma_{zz}=S\sum_{m\ge1}k_mz\,e^{-k_mz}\cos k_mx .$$

For the shear, equilibrium requires $\partial_x\sigma_{xz}=-\partial_z\sigma_{zz}=-S\sum k_m(1-k_mz)e^{-k_mz}\cos k_mx$. Integrating over $x$ gives $-S\sum(1-k_mz)e^{-k_mz}\sin k_mx$, with no added constant because $\sigma_{xz}$ is odd in $x$. These are the stresses of the first derivation, together with the uniform term $S$.

## Reading the numbers

Rough lattice constants of 0.587 nm for InP and 0.565 nm for GaAs give a misfit $f=0.022/0.565=3.89\,\%$. With $b=0.587/\sqrt2=0.415$ nm, full relaxation ($b/p=f$) gives $p=0.4151/0.03894=10.66$ nm and a decay length $1/k=1.70$ nm. Rough cubic constants $C_{11},C_{12},C_{44}=101,56,46$ GPa have the Voigt averages $\mu=(C_{11}-C_{12}+3C_{44})/5=36.6$ GPa and $\nu=0.28$. Thus

$$S=\frac{36.6\times0.415}{0.72\times10.66}\ \text{GPa}=1.98\ \text{GPa}.$$

The table lists $\tfrac12[\sigma_{xx}(0)-\sigma_{xx}(p/2)]$ in the infinite medium, in MPa.

| $z/p$ | all harmonics | first harmonic | $2Se^{-kz}$ |
|---|---|---|---|
| 0.25 | 123.6 | 176.6 | 823 |
| 0.5 | −98.8 | −97.7 | 171 |
| 1 | −15.83 | −15.83 | 7.39 |
| 2 | −0.0729 | −0.0729 | 0.0138 |

At $z=p$ the prefactor is $2-2\pi=-4.28$ instead of 2, which accounts for the opening numbers. The first harmonic changes sign at $kz=2$, or $z=p/\pi=3.39$ nm. Close to that height it is not the leading term, and the second harmonic matters. Even harmonics cancel in the tabulated difference, so the first correction there is the third harmonic, whose ratio to the first is $e^{-2kz}(2-3kz)/(2-kz)$.

The linear factor also affects any decay length read from a plot. For $kz>2$,

$$-\frac{d}{dz}\ln\big[(kz-2)e^{-kz}\big]=k\Big(1-\frac1{kz-2}\Big),$$

which is less than $k$. Between $z=p$ and $1.5p$ the apparent decay length is 2.06 nm, against $p/2\pi=1.70$ nm.

## A film with a free surface

For a film on a thick substrate, the substrate keeps its mean lateral spacing and the film takes the whole mean strain $b/p$. One array then gives the film a mean $\sigma_{xx}=2S$ and $\sigma_{yy}=2\nu S$. A second array at right angles adds the same with $x$ and $y$ exchanged, for a total of $2S(1+\nu)=3.96\times1.28=5.07$ GPa. The coherent film has biaxial strain $-f$ to leading order in $f$, hence stress $-2\mu(1+\nu)f/(1-\nu)=-5.07$ GPa. The two cancel when $b/p=f$.

The harmonics must leave the surface $z=h$ free of traction. With equal elastic constants on both sides, add to $g$ a field that is smooth through the interface and decays downward:

$$g=Bze^{-kz}+\big[C+E(z-h)\big]e^{k(z-h)} .$$

Zero $\sigma_{zz}$ and $\sigma_{xz}$ at the surface mean $g(h)=g'(h)=0$:

$$C=-Bhe^{-kh},\qquad E=-B(1-kh)e^{-kh}-kC=-B(1-2kh)e^{-kh}.$$

The surface stress amplitude is

$$g''(h)=B(k^2h-2k)e^{-kh}+k^2C+2kE=4Bk(kh-1)e^{-kh},$$

and with $B=-S/k$,

$$\sigma_{xx}(h)=4S(1-kh)e^{-kh}\cos kx .$$

Exponent and linear form survive, but the coefficients change. For $h=10$ nm, $kh=5.89$, and the amplitude is $-107$ MPa, against $-21$ MPa at the same height in the infinite medium. Since $\sigma_{zz}=0$ there, the strain amplitude is $(1-\nu)/2\mu$ times this, or $2(b/p)(1-kh)e^{-kh}=-1.05\times10^{-3}$. The second harmonic adds only $-0.65$ MPa.

## What each derivation assumes

Both derivations use linear isotropic elasticity, and both give the law only for a strictly periodic array. They differ in where these assumptions enter, and so in what can be relaxed.

The first assumes periodicity at the outset but needs no solution for a single dislocation. It can therefore be repeated for a cubic crystal. Take $x\parallel[1\bar10]$, $y\parallel[110]$, $z\parallel[001]$, for which the stiffnesses in the $xz$ plane are $c_{11}=(C_{11}+C_{12}+2C_{44})/2$, $c_{33}=C_{11}$, $c_{13}=C_{12}$, $c_{55}=C_{44}$. Insert $u_x=U\sin kx\,e^{-\lambda kz}$ and $u_z=W\cos kx\,e^{-\lambda kz}$ into the two equilibrium equations:

$$\begin{aligned}(c_{55}\lambda^2-c_{11})U+(c_{13}+c_{55})\lambda W&=0,\\-(c_{13}+c_{55})\lambda U+(c_{33}\lambda^2-c_{55})W&=0.\end{aligned}$$

A nonzero solution requires

$$(c_{55}\lambda^2-c_{11})(c_{33}\lambda^2-c_{55})+(c_{13}+c_{55})^2\lambda^2=0 .$$

In the isotropic case, $c_{33}=c_{11}$ and $c_{13}=c_{11}-2c_{55}$, this reduces to $c_{11}c_{55}(\lambda^2-1)^2=0$, the double root again. For the InP constants it splits into $\lambda=0.886\pm0.570i$. The linear factor is then replaced by a sinusoid in $z$, and the decay length becomes $1.697/0.8864=1.91$ nm.

The slower decay might suggest a larger surface stress. At $h=10$ nm, however, the amplitude for a cubic InP film on a substrate of the same material is $-25$ MPa, a quarter of the isotropic value. The isotropic prefactor has grown to $4(1-5.89)=-19.6$, multiplying $Se^{-kh}=5.5$ MPa. In the cubic case the envelope $Se^{-0.886kh}$ is larger, about 10.7 MPa, but the sinusoidal factor multiplying it, which swings between about $\pm6.8$, is only about $-2.4$, because 10 nm lies close to its zero at 11.1 nm. The ratio of a quarter therefore belongs to this thickness. At 6 nm the cubic and isotropic amplitudes nearly agree, at $-581$ and $-585$ MPa.

The second derivation needs the field of one dislocation, here known for a homogeneous isotropic medium, but periodicity enters only in the last sum. It can therefore treat imperfect arrays. Let each dislocation be displaced from its site by an independent random $\delta_n$ of zero mean and rms $d\ll h$. Let $s(x)$ be the surface stress of one dislocation. Comparing the periodic surface result with $2\hat s/p$ gives $\hat s(q)=2Sp(1-|q|h)e^{-|q|h}$. To first order the stress changes by $-\sum_n\delta_ns'(x-np)$. Its mean square, averaged over $x$ and using Parseval's theorem, is

$$\frac{d^2}{p}\int s'^2dx=\frac{d^2}{\pi p}\int_0^\infty q^2\hat s^2dq=\frac{4S^2pd^2}{\pi h^3}\int_0^\infty t^2(1-t)^2e^{-2t}dt .$$

The last integral is $\tfrac14-\tfrac34+\tfrac34=\tfrac14$, so

$$\sigma_{\rm rms}=Sd\sqrt{\frac{p}{\pi h^3}} .$$

This is a power law. Disorder contains wavelengths longer than $p$, and these reach further. In the isotropic model with an assumed $d=1$ nm, the disorder stress at $h=10$ nm is 115 MPa rms, against 75 MPa rms for the first harmonic of the perfect array. Random sampling of 40,000 arrays with Gaussian displacements gives 113 MPa. At $h=20$ nm the values are 41 MPa for disorder and 0.46 MPa for the perfect array. Gaussian displacements also multiply the mean first harmonic by $e^{-k^2d^2/2}=0.84$, an effect of second order in $d$ that the formula for $\sigma_{\rm rms}$ leaves out.

A spread core is handled in the same way. If the Burgers vector is distributed as $(w/\pi)/(x^2+w^2)$, the transform found above multiplies the first harmonic by $e^{-kw}$. This is 0.89 for an assumed $w=0.2$ nm.

## The real system

The lattice and elastic constants are rough typical values for InP on GaAs (001). The fully relaxed 10 nm film and its perfectly regular pure-edge array are idealizations. Two elastic simplifications were tested, isotropy and equal constants in film and substrate. At $h=10$ nm isotropy costs more: with both crystals cubic, the surface amplitude is $-28$ MPa instead of $-107$ MPa. Both figures are sensitive to the rounding of the lattice constants: with 0.5869 and 0.5653 nm, $f=3.81\,\%$ and $p=10.89$ nm, and they become about $-37$ and $-115$ MPa. A stiffer GaAs substrate alone, with both materials isotropic, changes it to $-116$ MPa. If the spacing was set at a growth temperature some 600 K higher, a rough expansion difference gives $p=10.84$ nm and $-114$ MPa in the isotropic model. If the misfit were relieved by 60-degree dislocations, whose edge component in the interface is $b/2$, the spacing would be 5.33 nm and the exponent $2\pi h/p$ would double for the field of that component. This need not make the total stress decay faster. If the out-of-plane Burgers components, of size 0.29 nm, alternate in sign so that the film has no net tilt, their field keeps the period 10.66 nm and the original exponent. In the isotropic model its surface amplitude at $h=10$ nm is about 180 MPa, against 0.65 MPa from the in-plane component. The screw components are not treated here. The isotropic law thus gives the scale of the decay, but neither the size nor, beyond about 11 nm, the sign of the surface stress reliably for this system. The numerical output follows.

## Computed values

```
InP, GaAs lattice constants (rough): 0.587, 0.565 nm
InP C11, C12, C44 (rough): (101.0, 56.0, 46.0) GPa
GaAs C11, C12, C44 (rough): (119.0, 53.0, 59.0) GPa
misfit f: 3.894 %
Burgers vector b: 0.4151 nm
spacing p: 10.660 nm
k = 2 pi/p: 0.5894 1/nm;  decay length p/(2 pi): 1.697 nm
Voigt mu: 36.60 GPa;  nu: 0.2800
stress scale S: 1.9795 GPa
coherent misfit stress: -5.068 GPa
mean from one array in film, 2S: 3.959 GPa
sign change of first harmonic, z = p/pi: 3.393 nm
Infinite medium, half of s_xx(x=0) - s_xx(x=p/2), in MPa:
  z/p | z (nm) | all harmonics | first harmonic | 2S exp(-kz)
  0.25 |   2.66 |   123.56677 |   176.61479 |   822.98826
  0.50 |   5.33 |   -98.84339 |   -97.65323 |   171.08245
  1.00 |  10.66 |   -15.83332 |   -15.83310 |     7.39314
  1.50 |  15.99 |    -1.18606 |    -1.18606 |     0.31949
  2.00 |  21.32 |    -0.07294 |    -0.07294 |     0.01381
apparent decay length between z=p and 1.5p: 2.057 nm
film thickness h: 10.0 nm;  k h: 5.8943
first harmonic at z=h, infinite medium: -21.24 MPa
first harmonic at free surface: -106.77 MPa
surface strain amplitude: -1.050e-03
second harmonic at free surface: -0.6484 MPa
surface s_xx(x=0) shift, 1 to 8 harmonics: -0.6512 MPa
surface s_xx(x=0) shift, 8 to 16 harmonics: 0.0e+00 MPa
Neglected effects, first harmonic at the free surface:
  isotropic InP on isotropic GaAs: -116.41 MPa
  cubic InP on cubic InP: -25.19 MPa
  cubic InP on cubic GaAs: -28.29 MPa
cubic InP root lambda: 0.8864 +- 0.5696 i
cubic InP decay length: 1.914 nm
core half-width 0.2 nm: factor 0.8888
position error 1.0 nm rms; sampled stress rms at h: 112.8 MPa
  h=10 nm: rms periodic 75.497 MPa, rms disorder (formula) 115.31 MPa
  h=20 nm: rms periodic 0.459 MPa, rms disorder (formula) 40.77 MPa
thermal misfit change (rough): 6.60e-04;  p becomes 10.844 nm
  surface first harmonic then: -113.62 MPa
spacing if all were 60-degree dislocations: 5.330 nm
```
